# Which part of a misfit dislocation's Burgers vector relieves equal biaxial mismatch

## Question

I am working out the relaxation of a 200 nm SiGe film on Si(001). I take the mismatch as $f=0.008$, equal in both in-plane directions. Suppose there are two orthogonal arrays of 60° misfit dislocations, each with a spacing of $p=40$ nm. The Burgers vector has length $b=0.384$ nm, so I expected each array to relieve a strain $b/p=0.0096$. That is 120% of the mismatch, although the dislocations formed to relieve a film that is still compressed.

A colleague says that the screw component does not count. Dropping it leaves an edge component of 0.3325 nm, which still gives 104%. Which length belongs in the formula? And why should the screw part be useless, when it too displaces the film relative to the substrate?

## Answer

Use the edge component that lies in the interface. For your 60° dislocations it is $b/2=0.192$ nm, and the relaxation is 60%. The screw component does displace the film, but the displacement produces shear and twist. The edge component normal to the interface produces tilt. To see this, keep the direction of the displacement as well as its size.

### The mean distortion of the film

Let $\mathbf n$ be the film normal, $\mathbf l$ the dislocation line direction and $\mathbf m=\mathbf n\times\mathbf l$ the in-plane direction across the lines. Write

$$\mathbf b=b_l\,\mathbf l+b_m\,\mathbf m+b_n\,\mathbf n .$$

Here $b_l$ is the screw part, and $b_m$ and $b_n$ together form the edge part. I choose the sign of $\mathbf b$ so that, going along $+\mathbf m$, the displacement of the film relative to the substrate gains $\mathbf b$ at each dislocation. A compressed film needs extension, hence $b_m>0$.

Over a distance $L$ along $\mathbf m$ you cross $L/p$ dislocations, and the relative displacement grows by $\mathbf bL/p$. Along $\mathbf l$ you cross none. With $\langle\;\rangle$ denoting an average over the array,

$$\langle\partial_m u_i\rangle_{\rm film}-\langle\partial_m u_i\rangle_{\rm sub}=\frac{b_i}{p},\qquad i=l,m,n .$$

Within each layer this average does not depend on height. Its derivative along $\mathbf n$ is $\langle\partial_m(\partial_n u_i)\rangle$, the average of the slope of a periodic function, which is zero.

How is the difference shared? For the strains, force balance decides. A film strain $\varepsilon$ exerts a force per width $F=M\varepsilon h$ on the wafer, where $h$ is the film thickness and $M$ the biaxial modulus, taken equal in both. A wafer of thickness $H$ stretches by $F/(MH)$. The moment $FH/2$ bends it to a curvature $6F/(MH^2)$, which adds $3F/(MH)$ at its surface. The total is $4(h/H)\varepsilon$, or 0.11% of the film strain for $H=0.7$ mm. I neglect it and let the film take the whole jump.

The screw part shows this explicitly in isotropic elasticity. Let $x$ run along $\mathbf m$ and $y$ along $\mathbf n$, with the free surface at $y=0$ and the dislocation at $y=-h$. An image of opposite sign at $y=+h$ cancels the surface traction, so

$$\partial_xu_l=\frac{b_l}{2\pi}\left[\frac{y+h}{x^2+(y+h)^2}-\frac{y-h}{x^2+(y-h)^2}\right].$$

Since $\int d\,dx/(x^2+d^2)=\pi\,\mathrm{sign}(d)$, the integral over $x$ in the film is $(b_l/2\pi)(\pi+\pi)=b_l$. In the substrate it is $(b_l/2\pi)(-\pi+\pi)=0$. An array has $1/p$ dislocations per length, so the averages are $b_l/p$ and zero.

### Strain, shear, twist and tilt

Strain is the symmetric part of the displacement gradient, so the three components do different things:

$$\varepsilon_{mm}=\frac{b_m}{p},\qquad \varepsilon_{lm}=\frac12(\partial_mu_l+\partial_lu_m)=\frac{b_l}{2p},\qquad \varepsilon_{ll}=0 .$$

The antisymmetric part of the screw contribution is a rotation about $\mathbf n$ of size $b_l/(2p)$.

The normal component gives $\partial_mu_n=b_n/p$. Averaged equilibrium reads $\partial_n\langle\sigma_{in}\rangle=0$, and the surface is free, so $\langle\sigma_{mn}\rangle=0$ throughout the film. In an isotropic film, or a cubic (001) film, this requires $\varepsilon_{mn}=0$. Hence $\partial_nu_m=-\partial_mu_n=-b_n/p$, which is a rigid tilt of the film by $b_n/p$. It stores no mean elastic energy and relieves no mismatch. This tilt assumes that $b_n$ has the same sign at every dislocation; if both signs are equally common, the mean tilt is zero.

The change of film area per unit area, to first order, is

$$\varepsilon_{ll}+\varepsilon_{mm}=\frac{b_m}{p}.$$

Equal biaxial mismatch is an area mismatch without shear. The screw part changes shape at constant area, so it cannot remove it.

One qualification is needed: the screw part gives no normal strain along the axes $\mathbf l$ and $\mathbf m$, but this does not hold for every in-plane direction. Take $\mathbf l=[110]/\sqrt2$ and $\mathbf m=[\bar110]/\sqrt2$. Then $[100]=(\mathbf l-\mathbf m)/\sqrt2$ and $[010]=(\mathbf l+\mathbf m)/\sqrt2$. The screw part of a single array gives

$$\varepsilon_{[100]}=-\frac{b_l}{2p},\qquad \varepsilon_{[010]}=+\frac{b_l}{2p}.$$

For your numbers and $b_l>0$ these are $-0.0024$ and $+0.0024$. Measured along one cube axis, the screw part does change the normal strain, but it takes from the other axis what it gives to the first.

### Your numbers

With $a=0.543$ nm, a $\tfrac a2\langle110\rangle$ Burgers vector has length $b=a/\sqrt2=0.384$ nm. Take $\mathbf b=\tfrac a2[011]$. Its scalar products with the three unit vectors are

$$b_l=\frac{a}{2\sqrt2}=0.192\ \text{nm},\quad b_m=\frac{a}{2\sqrt2}=0.192\ \text{nm},\quad b_n=\frac a2=0.2715\ \text{nm}.$$

The edge part your colleague kept is $\sqrt{b_m^2+b_n^2}=0.3325$ nm, and its larger component, $b_n$, relieves no mismatch. For two equal orthogonal arrays, each relieving its own direction, the relaxed fraction is

$$R=\frac{b_m}{pf}=\frac{0.192}{40\times0.008}=0.60 .$$

A compressive strain of $0.0080-0.0048=0.0032$ remains. Full relief would need $p=b_m/f=24$ nm. The estimate $b/f=48$ nm is right for pure edge dislocations with $\mathbf b$ in the interface, because then $b_m=b$. For 60° dislocations that spacing gives half the relief.

### Why the mismatch stress does no work on the screw part

The same conclusion follows from energy. Let $E$ be the elastic energy of the film per area. A small added strain changes it by $h\,\boldsymbol\sigma:d\boldsymbol\varepsilon$. Introducing a few dislocations adds the symmetric part of $\mathbf b\otimes\mathbf m\,d(1/p)$, and $\boldsymbol\sigma$ is symmetric, so

$$\frac{dE}{d(1/p)}=h\,\mathbf b\cdot\boldsymbol\sigma\cdot\mathbf m .$$

For a cubic (001) film with in-plane strain $-f$, the free surface requires $C_{11}\varepsilon_{nn}-2C_{12}f=0$, so $\varepsilon_{nn}=2C_{12}f/C_{11}$. The in-plane stress is then

$$\sigma=-(C_{11}+C_{12})f+C_{12}\varepsilon_{nn}=-Mf,\qquad M=C_{11}+C_{12}-\frac{2C_{12}^2}{C_{11}} .$$

It is the same in every in-plane direction, so $\boldsymbol\sigma\cdot\mathbf m=-Mf\,\mathbf m$ and

$$\frac{dE}{d(1/p)}=-Mfh\,b_m .$$

The screw part has dropped out. With rough silicon-like constants $C_{11}=166$, $C_{12}=64$ and $C_{44}=80$ GPa, $M=181$ GPa and the initial stress is $-1.45$ GPa. Germanium is softer than silicon. Constants interpolated to 20% Ge give $M\approx172$ GPa, which would lower the stresses, forces and energies below by about 5%; the relaxed fraction does not depend on them.

This slope is also the force on a threading arm, the segment that runs from the interface to the surface and lays down misfit line as it moves. The Peach–Koehler force, integrated along an arm $\mathbf t=h\mathbf n+c\,\mathbf m+d\,\mathbf l$, is $(\boldsymbol\sigma\mathbf b)\times\mathbf t$. Its component along the misfit line is

$$(\boldsymbol\sigma\mathbf b)\cdot(\mathbf t\times\mathbf l)=(\boldsymbol\sigma\mathbf b)\cdot(h\,\mathbf m-c\,\mathbf n)=h\,\mathbf b\cdot\boldsymbol\sigma\cdot\mathbf m .$$

The $c$ term vanishes because $\boldsymbol\sigma\mathbf n=0$ in the film. The sign depends on the sense chosen for the arm. The magnitude is $Mfhb_m=55.5$ nN, before subtracting the line tension of the new misfit segment.

The vectors $\tfrac a2[011]$ and $\tfrac a2[\bar101]$ both lie in the $(1\bar11)$ glide plane. They have the same $b_m$ and $b_n$ but opposite $b_l$. Equal biaxial stress therefore drives both equally and does not select a screw sign.

### What two arrays do with their screw parts

Call the screw parts $s_1$ and $s_2$, each measured along its own line direction. The second array has $\mathbf l_2=\mathbf m$, so $\mathbf m_2=\mathbf n\times\mathbf m=-\mathbf l$. Its in-plane Burgers vector is $-b_m\mathbf l+s_2\mathbf m$, and its distortion is

$$\frac{(-b_m\mathbf l+s_2\mathbf m)\otimes(-\mathbf l)}{p}=\frac{b_m\,\mathbf l\otimes\mathbf l-s_2\,\mathbf m\otimes\mathbf l}{p}.$$

Adding the first array, $(b_m\mathbf m\otimes\mathbf m+s_1\mathbf l\otimes\mathbf m)/p$, gives

$$\varepsilon_{ll}=\varepsilon_{mm}=\frac{b_m}{p},\qquad \varepsilon_{lm}=\frac{s_1-s_2}{2p},\qquad |\text{twist}|=\frac{|s_1+s_2|}{2p}.$$

If $s_1=s_2$, the shears cancel and the film is twisted by $b_l/p=0.0048$ rad, or 0.275°. If $s_1=-s_2$, there is no mean twist and the shear strain is 0.0048. The normal relief along $\mathbf l$ and $\mathbf m$ is the same in both cases. Along the two cube axes it is 0.0048 each for the twist, but 0 and 0.0096 for the shear.

The energies differ. An equal biaxial strain $e$ stores $Me^2$ per volume. Along the cube axes, the shear $\varepsilon_{lm}$ appears as normal strains $\mp\varepsilon_{lm}$ with stresses $\mp(C_{11}-C_{12})\varepsilon_{lm}$, which store $(C_{11}-C_{12})\varepsilon_{lm}^2$. There is no cross term, because an equal biaxial stress does no work on a strain whose in-plane trace is zero. Therefore

$$E=h\left[M\left(f-\frac{b_m}{p}\right)^2+(C_{11}-C_{12})\,\varepsilon_{lm}^2\right].$$

At fixed spacing, the mean-strain energy falls from 2.31 J/m² without dislocations to 0.37 J/m² if the screws form a twist. It falls only to 0.84 J/m² if they form a shear. The screw parts thus add nothing to this energy at best and raise it at worst. The energy of the dislocation lines themselves is not included.

### When a screw part does matter to the energy

The energy argument needs the shear stress $\mathbf l\cdot\boldsymbol\sigma\cdot\mathbf m$ on the dislocation line to vanish. An in-plane stress that is equal in all directions guarantees this for every line. Suppose instead that the mismatch is $f_1=0.008$ along [100] and $f_2=0.004$ along [010]. In the line axes the film then has a shear strain

$$\varepsilon_{lm}=\tfrac12(\varepsilon_{[010]}-\varepsilon_{[100]})=\tfrac12(f_1-f_2)=0.002 ,$$

and a shear stress $(C_{11}-C_{12})\varepsilon_{lm}=0.204$ GPa. A pure screw with $b_l=b$ feels a force

$$\tfrac12(C_{11}-C_{12})(f_1-f_2)\,b\,h=15.7\ \text{nN}.$$

With the favourable sign, the first such screws lower the film energy by reducing the difference between the two mismatches. A single array removes the difference at $p=b/(f_1-f_2)=96$ nm. Closer spacing overshoots, and below 48 nm the film energy is higher than without the screws. They still leave the sum alone.

Equal mismatch does not guarantee equal stress either. Consider a (110) surface. A strain $\varepsilon$ along [110] has cube-axis components $\varepsilon_{11}=\varepsilon_{22}=\varepsilon_{12}=\varepsilon/2$. It produces stresses $[\tfrac12(C_{11}+C_{12})+C_{44}]\varepsilon=195\varepsilon$ along [110], $[\tfrac12(C_{11}+C_{12})-C_{44}]\varepsilon=35\varepsilon$ along $[1\bar10]$ and $C_{12}\varepsilon=64\varepsilon$ along [001], in GPa. By symmetry, a strain along $[1\bar10]$ acts in the same way with the two diagonals exchanged.

With $-f$ along both in-plane axes, zero normal stress gives $\varepsilon_{nn}=(64+35)f/195=0.508f$. The in-plane stresses are

$$\sigma_{[001]}=(-166-64+64\times0.508)f=-197.5f,$$
$$\sigma_{[1\bar10]}=(-195-64+35\times0.508)f=-241.2f .$$

A line at 45° to these axes sees half the difference as shear stress, 0.175 GPa. A screw part along such a line does exchange energy with the mismatch stress. Along either axis the shear stress is zero. On a (111) surface the threefold axis forces the in-plane stress to be equal in all directions, and the mismatch stress again does no work on the screw part.

### How uniform is the relief?

The result $b_m/p$ is an average, and the local strain varies about it. I summed the isotropic half-space fields of one long regular array of your 60° dislocations, with Poisson ratio 0.28. At 20 nm above the interface, $\varepsilon_{mm}$ varies by $\pm6\times10^{-4}$, about 13% of the mean relief. At mid-film the variation is of order $10^{-8}$. With the cubic constants instead, the two values become $5.8\times10^{-4}$ and $2\times10^{-9}$.

Random positions are less forgiving. Place $N$ dislocations independently and uniformly over a length $L=Np$. If one dislocation gives the strain $g(x)$, the variance of the sum is $N[\tfrac1L\int g^2dx-(\tfrac1L\int g\,dx)^2]$. For $L\to\infty$ at fixed $p$ the second term vanishes, leaving

$$\text{variance}=\frac1p\int g^2\,dx .$$

If the screw signs are random as well, the mean shear is zero but its variance has the same form. At mid-film the distances to the dislocation and its image are $d_1=h/2$ and $d_2=3h/2$, so

$$g=\frac{b_l}{4\pi}\left[\frac{d_1}{x^2+d_1^2}+\frac{d_2}{x^2+d_2^2}\right].$$

The two squared terms integrate to $\pi/(2d_1)=\pi/h$ and $\pi/(2d_2)=\pi/(3h)$, and the cross term to $2\pi/(d_1+d_2)=\pi/h$. The sum is $7\pi/(3h)$, and

$$\text{rms shear}=b_l\sqrt{\frac{7}{48\pi hp}}=4.6\times10^{-4}.$$

This is for one array in an isotropic medium. Both arrays contribute to $\varepsilon_{lm}$, and independent variances add, so two arrays give $\sqrt2$ times as much, $6.5\times10^{-4}$. In the cubic crystal the screw field obeys $C'\partial_x^2u_l+C_{44}\partial_y^2u_l=0$ with $C'=\tfrac12(C_{11}-C_{12})=51$ GPa. All depths are then scaled by $\sqrt{C'/C_{44}}=0.80$, which raises the rms shear by 12%, to $5.2\times10^{-4}$ for one array and $7.3\times10^{-4}$ for two. Numerical integration of the isotropic edge field gives an rms normal strain of $7.1\times10^{-4}$, about 15% of the mean relief; with the cubic constants it is $7.3\times10^{-4}$. Random screw signs therefore remove the mean shear and leave local shear behind.

### Beside a real film

Your values are in the regime of Si$_{0.8}$Ge$_{0.2}$ on Si(001), but the spacing is an assumed input. Real spacings depend on thickness and thermal history. The mismatch is known here only roughly: at the same spacing, $f=0.0075$ gives 64% relaxation and $f=0.0085$ gives 56%. Temperature shifts it too. Take rough room-temperature expansion coefficients of $2.6\times10^{-6}$ K$^{-1}$ for Si and $5.9\times10^{-6}$ K$^{-1}$ for Ge, hold them constant and mix them linearly. A temperature change of 550 K then shifts the mismatch by $0.2\times3.3\times10^{-6}\times550=3.6\times10^{-4}$, or 4.5% of $f$. The coefficients themselves vary with temperature, so read this as a shift of a few per cent. Real arrays are not perfectly regular. The random case above gives a scale for the resulting variation of the local strain, though bunched dislocations can give more. If the two arrays have different spacings, apply $b_m/p$ to each direction separately.

The linear theory also omits a second-order effect of the screw part. A simple shear $b_l/p$ lengthens a line along $\mathbf m$ by the fraction $\sqrt{1+(b_l/p)^2}-1\approx\tfrac12(b_l/p)^2=1.2\times10^{-5}$. This is 0.24% of the relief from $b_m$. The same construction for the normal part gives $\tfrac12(b_n/p)^2=2.3\times10^{-5}$, or 0.48%. Both are far too small to rescue the 120% or 104% estimates.

Numerical values quoted here were computed with a short program.
